# Transport and quantum lifetimes for Born scattering by screened charges: verification in Python

```python
# RESULT UNDER TEST: for Born scattering from a Yukawa potential
#   tau_tr/tau_q = b^2 / (2 (1+b) L),  L = ln(1+b) - b/(1+b),  b = 4 k^2/q_s^2,
# and this ratio tends to 1 for b -> 0.
# tau_q: lifetime against any scattering; tau_tr: relaxation time of the current;
# k: wave number; q_s: inverse screening length; a_star: effective Bohr radius;
# eta = 1/(k a_star): Born parameter (positive for an attractive centre).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn

hbar, e, m0 = const.hbar, const.e, const.m_e
eps0, kB, pi = const.epsilon_0, const.k, np.pi


def L_func(b):
    return np.log1p(b) - b / (1 + b)


def ratio_formula(b):
    return b**2 / (2 * (1 + b) * L_func(b))


def born_sections(b, eta):
    """k^2 times the total and the transport cross section, derived formulas."""
    return pi * eta**2 * b**2 / (1 + b), 2 * pi * eta**2 * L_func(b)


def ratio_quadrature(b):
    """Ratio from the definition, by integration over the scattering angle."""
    k = np.sqrt(b) / 2          # wave number in units of q_s

    def weight(th):
        return np.sin(th) / ((2 * k * np.sin(th / 2))**2 + 1)**2
    opts = dict(points=[0.02, 0.2, 1.0], epsabs=0, epsrel=1e-11, limit=400)
    total = quad(weight, 0, pi, **opts)[0]
    transport = quad(lambda t: weight(t) * 2 * np.sin(t / 2)**2, 0, pi, **opts)[0]
    return total / transport


def phase_shift_sections(b, eta, step=0.001, lmax=30, xmax=45.0):
    """k^2 times both cross sections from the radial Schroedinger equation.
    Numerov integration in t = ln(k r) with u = sqrt(k r) * phi."""
    s = 2 / np.sqrt(b)          # q_s / k
    t = np.arange(np.log(1e-4), np.log(xmax), step)
    x = np.exp(t)
    l = np.arange(lmax + 1)
    Q = (l + 0.5)**2 - (x**2 + 2 * eta * x * np.exp(-s * x))[:, None]
    c = step**2 / 12
    phi = np.zeros_like(Q)
    phi[0] = 1 - eta * x[0] / (l + 1)
    phi[1] = np.exp((l + 0.5) * step) * (1 - eta * x[1] / (l + 1))
    mid, side = 2 + 10 * c * Q, 1 - c * Q
    for i in range(1, len(x) - 1):
        phi[i + 1] = (mid[i] * phi[i] - side[i - 1] * phi[i - 1]) / side[i + 1]
    i2 = len(x) - 1
    i1 = i2 - int(1 / (xmax * step))
    u1, u2 = np.sqrt(x[i1]) * phi[i1], np.sqrt(x[i2]) * phi[i2]
    F1, F2 = x[i1] * spherical_jn(l, x[i1]), x[i2] * spherical_jn(l, x[i2])
    G1, G2 = x[i1] * spherical_yn(l, x[i1]), x[i2] * spherical_yn(l, x[i2])
    delta = np.arctan((F1 * u2 - F2 * u1) / (G1 * u2 - G2 * u1))
    total = 4 * pi * np.sum((2 * l + 1) * np.sin(delta)**2)
    transport = 4 * pi * np.sum((l[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)
    return total, transport


# ---- Fourier transform of exp(-r)/r is 4 pi/(q^2+1)
for q in (0.3, 1.0, 2.5):
    ft = 4 * pi * quad(lambda r: np.exp(-r) * np.sin(q * r) / q, 0, 45, limit=300)[0]
    assert abs(ft * (q**2 + 1) / (4 * pi) - 1) < 1e-8

# ---- closed ratio and its two limits against angular quadrature
b_table = (0.01, 1.0, 10.0, 100.0)
quad_table = [ratio_quadrature(b) for b in b_table]
for b, val in zip(b_table, quad_table):
    assert abs(val / ratio_formula(b) - 1) < 1e-7
assert abs(quad_table[0] - (1 + 0.01 / 3 - 0.01**2 / 18)) < 1e-7
assert abs(ratio_quadrature(1e-6) - 1) < 1e-6
big = 1e4
assert abs(ratio_quadrature(big) / (big / (2 * (np.log(big) - 1))) - 1) < 3e-4

# ---- the current relaxes with the lowest non-zero collision eigenvalue
b_op = 10.0
mu, w = np.polynomial.legendre.leggauss(60)
azimuth = 2 * pi * np.arange(200) / 200
sin_mu = np.sqrt(1 - mu**2)
cosT = (np.outer(mu, mu)[:, :, None]
        + np.outer(sin_mu, sin_mu)[:, :, None] * np.cos(azimuth))
kernel = np.mean((1 + b_op / 2 * (1 - cosT))**-2, axis=2)
out_rate = kernel @ w
root_w = np.sqrt(w)
eig = np.linalg.eigvalsh(np.diag(out_rate) - root_w[:, None] * kernel * root_w)
assert abs(eig[0]) < 1e-9                       # particle number is conserved
assert np.allclose(out_rate, 2 / (1 + b_op), rtol=1e-7)
assert abs(eig[1] / (4 * L_func(b_op) / b_op**2) - 1) < 1e-7
op_ratio = out_rate[0] / eig[1]
assert abs(op_ratio / ratio_formula(b_op) - 1) < 1e-7

# ---- weak-coupling phase shifts; the mean over both signs removes odd orders
for b in (1.0, 10.0):
    plus = phase_shift_sections(b, 0.005)
    minus = phase_shift_sections(b, -0.005)
    mean = (np.array(plus) + np.array(minus)) / 2
    assert np.allclose(mean, born_sections(b, 0.005), rtol=1e-3)
weak_ratio = mean[0] / mean[1]
assert abs(weak_ratio / ratio_formula(10.0) - 1) < 1e-3

# ---- worked example: n-type GaAs, rough typical parameters
n_cm3, mass_ratio, eps_static, eps_high = 1e18, 0.067, 12.9, 10.9
gap_eV, phonon_meV = 1.52, 36.0
n = n_cm3 * 1e6
m, eps = mass_ratio * m0, eps_static * eps0
kF = (3 * pi**2 * n)**(1 / 3)
EF = (hbar * kF)**2 / (2 * m)
vF = hbar * kF / m
a_star = 4 * pi * eps * hbar**2 / (m * e**2)
qs = np.sqrt(e**2 / eps * 3 * n / (2 * EF))
b_ex = 4 * kF**2 / qs**2
eta_ex = 1 / (kF * a_star)
assert abs(b_ex / (pi * kF * a_star) - 1) < 1e-9
sig_q, sig_tr = np.array(born_sections(b_ex, eta_ex)) / kF**2
tau_q, tau_tr = 1 / (n * vF * sig_q), 1 / (n * vF * sig_tr)
ratio_ex = ratio_formula(b_ex)


def golden_rate(transport):
    """Rate in SI units straight from the golden rule."""
    def f(th):
        q2 = (2 * kF * np.sin(th / 2))**2
        V2 = (e**2 / eps / (q2 + qs**2) * 1e45)**2   # scaled to order one
        return 0.5 * np.sin(th) * V2 * ((1 - np.cos(th)) if transport else 1)
    dos_one_spin = m * kF / (2 * pi**2 * hbar**2)
    return n * 2 * pi / hbar * dos_one_spin * quad(f, 0, pi)[0] * 1e-90


assert abs(golden_rate(False) * tau_q - 1) < 1e-6
assert abs(golden_rate(True) * tau_tr - 1) < 1e-6

# ---- beyond Born: phase shifts of the same attractive Yukawa centre
full = phase_shift_sections(b_ex, eta_ex)
coarse = phase_shift_sections(b_ex, eta_ex, step=0.002, lmax=20)
ratio_full = full[0] / full[1]
conv_shift = abs(coarse[0] / coarse[1] - ratio_full)
assert conv_shift < 1e-3
born = born_sections(b_ex, eta_ex)


# ---- Lindhard screening factor, x = q/(2 kF)
def lindhard(x):
    return 0.5 + (1 - x**2) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


x_test = 0.6
direct = quad(lambda p: p / (2 * x_test) * np.log(abs((x_test + p) / (x_test - p))),
              0, 1, points=[x_test], limit=300)[0]
assert abs(direct - lindhard(x_test)) < 1e-6


def lind_weight(u):
    return (b_ex * u / 2 + lindhard(np.sqrt(u / 2)))**-2


ratio_lind = quad(lind_weight, 0, 2)[0] / quad(lambda u: u * lind_weight(u), 0, 2)[0]

# ---- nonparabolic band E(1 + alpha E) = hbar^2 k^2/(2m)
alpha = (1 - mass_ratio)**2 / (gap_eV * e)


def band(k):
    return (np.sqrt(1 + 2 * alpha * (hbar * k)**2 / m) - 1) / (2 * alpha)


mass_gain = np.sqrt(1 + 4 * alpha * EF)
dk = 1e-4 * kF
slope = (band(kF + dk) - band(kF - dk)) / (2 * dk)
assert abs(hbar**2 * kF / slope / m / mass_gain - 1) < 1e-6
ratio_nonpar = ratio_formula(b_ex / mass_gain)


# ---- finite temperature: screening and energy-averaged lifetimes
def thermal(T):
    kT = kB * T
    y = np.linspace(1e-3, np.sqrt(EF / kT + 45), 6001)    # E = kT y^2
    pref = (2 * m * kT / hbar**2)**1.5 / (2 * pi**2)

    def density(z):
        return pref * simpson(2 * y**2 * expit(z - y**2), x=y)
    z = brentq(lambda s: density(s) / n - 1, -10, EF / kT + 5)
    slope_f = expit(z - y**2) * expit(y**2 - z)           # -kT df/dE
    qs2 = e**2 / eps * pref * simpson(2 * y**2 * slope_f, x=y) / kT
    k = np.sqrt(2 * m * kT) * y / hbar
    s_q, s_tr = born_sections(4 * k**2 / qs2, 1 / (k * a_star))
    rate_unit = n * hbar / (m * k)
    weight = y**4 * slope_f                               # E^(3/2) dE
    norm = simpson(weight, x=y)
    t_q = simpson(weight / (rate_unit * s_q), x=y) / norm
    t_tr = simpson(weight / (rate_unit * s_tr), x=y) / norm
    return t_tr / t_q, t_tr, np.sqrt(qs2)


cold, warm, room = thermal(4.2), thermal(77.0), thermal(300.0)
assert abs(cold[0] / ratio_ex - 1) < 2e-3
assert abs(cold[1] / tau_tr - 1) < 5e-3 and abs(cold[2] / qs - 1) < 2e-3

# ---- polar-optical phonons: unscreened golden rule at the Fermi energy
E_ph = phonon_meV * 1e-3 * e
assert EF > E_ph                                          # emission is possible
inv_eps = (1 / eps_high - 1 / eps_static) / eps0


def phonon_rate(T):
    rate = 0.0
    for sign in (1, -1):                                  # absorption, emission
        kp = np.sqrt(kF**2 + sign * 2 * m * E_ph / hbar**2)
        r = kp / kF
        angle = quad(lambda c: 1 / (1 + r * r - 2 * r * c), -1, 1)[0]
        assert abs(angle - np.log((1 + r) / abs(1 - r)) / r) < 1e-7
        rate += m * kp / (4 * pi * hbar**3) * e**2 * E_ph * inv_eps * angle / kF**2
    return rate / (2 * np.sinh(E_ph / (kB * T)))          # phonon and Pauli factors


spacing = (3 / (4 * pi * n))**(1 / 3)

for b, val in zip(b_table, quad_table):
    print(f"ratio by quadrature at b = {b:g}: {val:.5f}")
print(f"ratio from collision operator, b = 10: {op_ratio:.5f}")
print(f"ratio from weak phase shifts, b = 10: {weak_ratio:.5f}")
print(f"donor = electron density: {n_cm3:.1e} cm^-3")
print(f"effective mass: {mass_ratio} m_e")
print(f"static, high-frequency permittivity: {eps_static}, {eps_high}")
print(f"band gap: {gap_eV} eV; phonon energy: {phonon_meV} meV")
print(f"Fermi wave number: {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy: {EF/e*1e3:.2f} meV")
print(f"Fermi velocity: {vF:.3e} m/s")
print(f"effective Bohr radius: {a_star*1e9:.3f} nm")
print(f"screening length 1/q_s: {1e9/qs:.3f} nm")
print(f"b: {b_ex:.3f}")
print(f"L(b): {L_func(b_ex):.4f}")
print(f"Born parameter 1/(kF a*): {eta_ex:.4f}")
print(f"total cross section: {sig_q*1e18:.2f} nm^2")
print(f"transport cross section: {sig_tr*1e18:.2f} nm^2")
print(f"quantum lifetime: {tau_q*1e15:.2f} fs")
print(f"transport lifetime: {tau_tr*1e15:.2f} fs")
print(f"lifetime ratio: {ratio_ex:.3f}")
print(f"mean of 1 - cos(theta): {1/ratio_ex:.4f}")
print(f"mobility: {e*tau_tr/m*1e4:.0f} cm2/Vs")
print(f"e tau_q/m: {e*tau_q/m*1e4:.0f} cm2/Vs")
print(f"level width hbar/(2 tau_q): {hbar/(2*tau_q)/e*1e3:.2f} meV")
print(f"phase-shift ratio, same Yukawa: {ratio_full:.3f}")
print(f"its convergence shift: {conv_shift:.1e}")
print(f"phase-shift/Born total section: {full[0]/born[0]:.3f}")
print(f"phase-shift/Born transport section: {full[1]/born[1]:.3f}")
print(f"ratio with Lindhard screening: {ratio_lind:.3f}")
print(f"nonparabolic mass factor: {mass_gain:.4f}")
print(f"ratio with nonparabolic screening: {ratio_nonpar:.3f}")
for T, res in ((4.2, cold), (77.0, warm), (300.0, room)):
    print(f"at {T:g} K: kT/EF = {kB*T/EF:.4f}, averaged ratio = {res[0]:.3f}")
    print(f"at {T:g} K: impurity mobility = {e*res[1]/m*1e4:.0f} cm2/Vs")
for T in (77.0, 300.0):
    print(f"zero-temperature tau_q x phonon rate at {T:g} K: {phonon_rate(T)*tau_q:.2e}")
    print(f"zero-temperature tau_tr x phonon rate at {T:g} K: {phonon_rate(T)*tau_tr:.2e}")
print(f"kF x mean free path (tau_q): {kF*vF*tau_q:.2f}")
print(f"donor sphere radius: {spacing*1e9:.2f} nm")
print(f"donor sphere radius x q_s: {spacing*qs:.3f}")
print("done: every assertion held")
```

It prints:

```
ratio by quadrature at b = 0.01: 1.00333
ratio by quadrature at b = 1: 1.29435
ratio by quadrature at b = 10: 3.05309
ratio by quadrature at b = 100: 13.65646
ratio from collision operator, b = 10: 3.05309
ratio from weak phase shifts, b = 10: 3.05308
donor = electron density: 1.0e+18 cm^-3
effective mass: 0.067 m_e
static, high-frequency permittivity: 12.9, 10.9
band gap: 1.52 eV; phonon energy: 36.0 meV
Fermi wave number: 0.3094 nm^-1
Fermi energy: 54.42 meV
Fermi velocity: 5.345e+05 m/s
effective Bohr radius: 10.189 nm
screening length 1/q_s: 5.086 nm
b: 9.902
L(b): 1.4807
Born parameter 1/(kF a*): 0.3173
total cross section: 29.72 nm^2
transport cross section: 9.78 nm^2
quantum lifetime: 62.96 fs
transport lifetime: 191.20 fs
lifetime ratio: 3.037
mean of 1 - cos(theta): 0.3293
mobility: 5019 cm2/Vs
e tau_q/m: 1653 cm2/Vs
level width hbar/(2 tau_q): 5.23 meV
phase-shift ratio, same Yukawa: 2.824
its convergence shift: 3.7e-05
phase-shift/Born total section: 1.116
phase-shift/Born transport section: 1.200
ratio with Lindhard screening: 2.967
nonparabolic mass factor: 1.0605
ratio with nonparabolic screening: 2.944
at 4.2 K: kT/EF = 0.0067, averaged ratio = 3.038
at 4.2 K: impurity mobility = 5020 cm2/Vs
at 77 K: kT/EF = 0.1219, averaged ratio = 3.177
at 77 K: impurity mobility = 5283 cm2/Vs
at 300 K: kT/EF = 0.4750, averaged ratio = 4.846
at 300 K: impurity mobility = 7622 cm2/Vs
zero-temperature tau_q x phonon rate at 77 K: 3.00e-03
zero-temperature tau_tr x phonon rate at 77 K: 9.11e-03
zero-temperature tau_q x phonon rate at 300 K: 1.80e-01
zero-temperature tau_tr x phonon rate at 300 K: 5.48e-01
kF x mean free path (tau_q): 10.41
donor sphere radius: 6.20 nm
donor sphere radius x q_s: 1.220
done: every assertion held
```
